# The Eikonal Coulomb Amplitude and Its Gamma Function Ratio: a numerical check

```python
# Result under test: the eikonal amplitude of a smoothly screened Coulomb
# potential g*exp(-r/a)/r tends, for q*a -> infinity, to
#   exp(-2i*eta*(ln(2ka)-gamma_E)) * f_E(q),
#   f_E(q) = -(2k*eta/q^2) (2k/q)^(2i*eta) Gamma(1+i*eta)/Gamma(1-i*eta),
# and f_E agrees with the exact Coulomb amplitude at small angles.
# Symbols: k wave number, g product of charges, eta = g*m/k, m = 1,
# q momentum transfer, b impact parameter, a screening length, theta angle.
# Hartree atomic units throughout, unless a printed label says otherwise.
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import quad
from scipy.special import (j0, j1, k0, jv, yv, gamma, loggamma,
                           eval_legendre)

NODES, WEIGHTS = np.polynomial.legendre.leggauss(16)


def integrate(func, edges):
    """Composite Gauss-Legendre quadrature over the given panels."""
    half = np.diff(edges)[:, None] / 2
    middle = (edges[1:] + edges[:-1])[:, None] / 2
    return np.sum(half * WEIGHTS * func(middle + half * NODES))


def panels(upper):
    """Panels refined toward zero, then of width about one."""
    count = int(np.ceil(upper)) + 1
    return np.r_[0.0, np.geomspace(1e-6, 1, 25),
                 np.linspace(1, upper, count)[1:]]


def gamma_ratio(eta):
    return gamma(1 + 1j * eta) / gamma(1 - 1j * eta)


def exact_amplitude(k, eta, theta):
    s = np.sin(theta / 2)
    return (-eta / (2 * k * s**2) * np.exp(-2j * eta * np.log(s))
            * gamma_ratio(eta))


def eikonal_limit(k, eta, q):
    return (-2 * k * eta / q**2 * (2 * k / q)**(2j * eta)
            * gamma_ratio(eta))


def show(z):
    return f"{z.real:.6f} {z.imag:+.6f}i"


k, g = 2.0, -1.0
eta = g / k
theta = 0.1
q = 2 * k * np.sin(theta / 2)
hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
bohr_angstrom = constants.physical_constants["Bohr radius"][0] * 1e10
print(f"wave number k = {k:.3f} 1/bohr, product of charges g = {g:.1f}")
print(f"energy = {k**2/2:.3f} hartree = {k**2/2*hartree_ev:.3f} eV")
print(f"eta = {eta:.3f}, theta = {theta:.3f} rad, q = {q:.6f} 1/bohr")

# The Coulomb wave function must solve the Schroedinger equation.
mp.mp.dps = 30


def coulomb_wave(x, y, z):
    r = mp.sqrt(x * x + y * y + z * z)
    return (mp.exp(1j * k * z)
            * mp.hyp1f1(-1j * eta, 1, 1j * k * (r - z)))


point = [mp.mpf("0.7"), mp.mpf("-0.4"), mp.mpf("0.9")]
step = mp.mpf("1e-4")
centre = coulomb_wave(*point)
laplacian = mp.mpf(0)
for axis in range(3):
    plus, minus = list(point), list(point)
    plus[axis] += step
    minus[axis] -= step
    laplacian += (coulomb_wave(*plus) + coulomb_wave(*minus)
                  - 2 * centre) / step**2
radius = mp.sqrt(sum(c * c for c in point))
residual = abs(-laplacian / 2 + (g / radius - k**2 / 2) * centre)
assert residual < 1e-6
print(f"Schroedinger residual of Coulomb wave = {float(residual):.1e}")

# Extract the scattered wave at large u = k(r-z). The incident part
# is subtracted with its first 1/u correction, leaving an O(1/u) error.
u = mp.mpf(2000)
norm = mp.exp(-mp.pi * eta / 2) * mp.gamma(1 + 1j * eta)
wave = norm * mp.hyp1f1(-1j * eta, 1, 1j * u)
incident = u**(1j * eta) * (1 - 1j * eta**2 / u)
scattered = complex((wave - incident) * u**(1 + 1j * eta)
                    * mp.exp(-1j * u))
one_minus_cos = 1 - np.cos(theta)
f_from_wave = (scattered / (k * one_minus_cos)
               * np.exp(-1j * eta * np.log(one_minus_cos / 2)))
f_exact = exact_amplitude(k, eta, theta)
assert abs(f_from_wave / f_exact - 1) < 5e-3
print(f"f_C from wave function (u=2000) = {show(f_from_wave)} bohr")
print(f"f_C from closed formula         = {show(f_exact)} bohr")

# Eikonal phase from the straight-line integral of the potential.
b_test, a_test = 0.5, 1000.0


def line_potential(z):
    r = np.hypot(b_test, z)
    return g * np.exp(-r / a_test) / r


limits = [0, 1, 10, 100, 1000, 10000, 40000]
line = 2 * sum(quad(line_potential, lo, hi, epsabs=1e-11)[0]
               for lo, hi in zip(limits[:-1], limits[1:]))
chi_line = -line / k
chi_bessel = -2 * eta * k0(b_test / a_test)
chi_log = 2 * eta * (np.log(k * b_test)
                     - np.log(2 * k * a_test) + np.euler_gamma)
assert abs(chi_line - chi_bessel) < 1e-8
assert abs(chi_line - chi_log) < 1e-5
print(f"chi(b=0.5 bohr, a=1000 bohr): line integral {chi_line:.7f} rad")
print(f"  Bessel form {chi_bessel:.7f}, logarithm {chi_log:.7f} rad")

# Coulomb partial-wave phases approach the same logarithm.
for ell in (5, 20):
    big_l = ell + 0.5
    excess = (2 * loggamma(ell + 1 + 1j * eta).imag
              - 2 * eta * np.log(big_l))
    predicted = eta * (1 + 4 * eta**2) / (12 * big_l**2)
    assert abs(excess / predicted - 1) < 0.05
    print(f"l={ell}: 2sigma_l-2eta ln(l+1/2) = {excess:.4e} rad,"
          f" predicted {predicted:.4e}")

# The Bessel integral, with Gaussian damping extrapolated to zero.
for eta_test in (eta, 1.3):
    def damped(eps):
        return integrate(lambda x: x**(2j * eta_test) * j1(x)
                         * np.exp(-eps * x**2), panels(6.5 / eps**0.5))
    numeric = 2 * damped(1e-4) - damped(2e-4)
    closed = 4**(1j * eta_test) * gamma_ratio(eta_test)
    assert abs(numeric - closed) < 1e-5
    print(f"Bessel integral, eta={eta_test:.1f}: {show(numeric)},"
          f" formula {show(closed)}")
print(f"Gamma ratio = {show(gamma_ratio(eta))},"
      f" phase {np.angle(gamma_ratio(eta)):.6f} rad")

# Screened eikonal amplitude from its original J0 integral.
deviations = []
for a in (100.0, 1000.0):
    qa = q * a
    integral = integrate(lambda x: x * j0(x)
                         * np.expm1(-2j * eta * k0(x / qa)),
                         panels(35 * qa))
    f_screened = -1j * k / q**2 * integral
    cutoff_angle = -2 * eta * (np.log(2 * k * a) - np.euler_gamma)
    f_limit = np.exp(1j * cutoff_angle) * eikonal_limit(k, eta, q)
    deviations.append(abs(f_screened / f_limit - 1))
    print(f"a={a:.0f} bohr, qa={qa:.3f}, cutoff phase"
          f" {cutoff_angle:.6f} rad")
    print(f"  J0 integral {show(f_screened)} bohr")
    print(f"  limit form  {show(f_limit)} bohr,"
          f" relative deviation {deviations[-1]:.2e}")
assert deviations[0] < 0.04 and deviations[1] < 8e-4
assert deviations[1] < deviations[0] / 30

# Small-angle agreement when q is replaced by k*theta.
print("theta/rad, |f_E(k theta)/f_C - 1|, leading estimate:")
for angle in (0.05, 0.1, 0.2, 0.5, 1.0):
    error = (eikonal_limit(k, eta, k * angle)
             / exact_amplitude(k, eta, angle) - 1)
    estimate = -(1 + 1j * eta) * angle**2 / 12
    assert abs(error - estimate) < 0.02 * angle**4
    print(f"  {angle:.2f}  {abs(error):.4e}  {abs(estimate):.4e}")
    same = eikonal_limit(k, eta, 2 * k * np.sin(angle / 2))
    assert abs(same / exact_amplitude(k, eta, angle) - 1) < 1e-12

# Sharp cutoff at R: amplitude divided by -(2k*eta/q^2).
print("sharp cutoff, amplitude in units of -(2k eta/q^2):")
for cycles in (20, 200):
    qr = 2 * np.pi * cycles

    def sharp_integrand(phi):
        x = qr * np.sin(phi)
        phase = -2 * eta * np.arccosh(1 / np.sin(phi))
        return (x * j0(x) * np.expm1(1j * phase)
                * qr * np.cos(phi))

    edges = panels(qr * np.pi / 2) / qr
    sharp = 1j / (2 * eta) * integrate(sharp_integrand, edges)
    smooth_part = qr**(-2j * eta) * gamma_ratio(eta)
    with_edge = abs(sharp - (smooth_part - np.cos(qr)))
    without_edge = abs(sharp - smooth_part)
    assert with_edge < 1.0 / np.sqrt(qr)
    assert without_edge > 0.8
    print(f"  qR={qr:.3f}: error with edge term {with_edge:.4f},"
          f" without {without_edge:.4f}")


def full_wave_amplitude(eta, ka, angles):
    """k*f of the screened potential from Numerov partial waves."""
    h = 0.04
    ell = np.arange(int(12 * ka) + 1)
    barrier = ell * (ell + 1.0)
    last = int(16 * ka / h)
    start = np.maximum(4, 5 * ell)

    def weight(x, centrifugal):
        return h**2 / 12 * (centrifugal / x**2
                            + 2 * eta * np.exp(-x / ka) / x - 1)

    # Start from the logarithm of the regular power series.
    c1 = eta / (ell + 1)
    c2 = ((2 * eta * c1 - 2 * eta / ka - 1) / (4 * ell + 6)
          - c1**2 / 2)
    x0 = start * h
    x1 = x0 + h
    ratio = ((x1 / x0)**(ell + 1)
             * np.exp(c1 * h + c2 * (x1**2 - x0**2))
             * (1 - weight(x1, barrier)) / (1 - weight(x0, barrier)))
    for n in range(5, last + 1):
        m = np.searchsorted(start, n)
        t = weight(n * h, barrier[:m])
        ratio[:m] = (2 + 10 * t) / (1 - t) - 1 / ratio[:m]
    xa, xb = last * h, (last + 1) * h
    ratio *= (1 - weight(xa, barrier)) / (1 - weight(xb, barrier))
    order = ell + 0.5
    ja, jb = np.sqrt(xa) * jv(order, xa), np.sqrt(xb) * jv(order, xb)
    ya, yb = np.sqrt(xa) * yv(order, xa), np.sqrt(xb) * yv(order, xb)
    delta = np.arctan((jb - ratio * ja) / (yb - ratio * ya))
    terms = (2 * ell + 1) * np.expm1(2j * delta) / 2j
    return [np.sum(terms * eval_legendre(ell, np.cos(angle)))
            for angle in angles]


# Full quantum scattering by the screened potential, no eikonal step.
angles = (0.5, 2.0)
wave_errors = []
print("full partial-wave solution against cutoff phase times f_C:")
for ka in (40.0, 80.0):
    phase = np.exp(-2j * eta * (np.log(2 * ka) - np.euler_gamma))
    row = []
    for angle, kf in zip(angles, full_wave_amplitude(eta, ka, angles)):
        target = phase * k * exact_amplitude(k, eta, angle)
        row.append(abs(kf / target - 1))
    wave_errors.append(row)
    print(f"  ka={ka:.0f}: relative deviation {row[0]:.4f} at 0.5 rad,"
          f" {row[1]:.4f} at 2.0 rad")
for coarse, fine in zip(*wave_errors):
    assert coarse < 0.08 and fine < 0.8 * coarse

cross_section = abs(f_exact)**2
assert abs(cross_section / (4 * g**2 / q**4) - 1) < 1e-12
print(f"cross section at 0.1 rad = {cross_section:.3f} bohr^2/sr"
      f" = {cross_section*bohr_angstrom**2:.3f} angstrom^2/sr")
print("all good")
```

Running it gives:

```
wave number k = 2.000 1/bohr, product of charges g = -1.0
energy = 2.000 hartree = 54.423 eV
eta = -0.500, theta = 0.100 rad, q = 0.199917 1/bohr
Schroedinger residual of Coulomb wave = 7.1e-09
f_C from wave function (u=2000) = -40.316216 -29.589299i bohr
f_C from closed formula         = -40.329841 -29.625571i bohr
chi(b=0.5 bohr, a=1000 bohr): line integral 7.7168345 rad
  Bessel form 7.7168345, logarithm 7.7168340 rad
l=5: 2sigma_l-2eta ln(l+1/2) = -2.7325e-03 rad, predicted -2.7548e-03
l=20: 2sigma_l-2eta ln(l+1/2) = -1.9818e-04 rad, predicted -1.9829e-04
Bessel integral, eta=-0.5: 0.979055 -0.203597i, formula 0.979055 -0.203597i
Bessel integral, eta=1.3: 0.244541 +0.969640i, formula 0.244542 +0.969639i
Gamma ratio = 0.883218 +0.468963i, phase 0.488117 rad
a=100 bohr, qa=19.992, cutoff phase 5.414249 rad
  J0 integral -48.159106 +11.649726i bohr
  limit form  -48.661872 +11.670161i bohr, relative deviation 1.01e-02
a=1000 bohr, qa=199.917, cutoff phase 7.716834 rad
  J0 integral 23.827019 -43.996073i bohr
  limit form  23.833566 -44.001495i bohr, relative deviation 1.70e-04
theta/rad, |f_E(k theta)/f_C - 1|, leading estimate:
  0.05  2.3290e-04  2.3292e-04
  0.10  9.3138e-04  9.3169e-04
  0.20  3.7218e-03  3.7268e-03
  0.50  2.3099e-02  2.3292e-02
  1.00  9.0112e-02  9.3169e-02
sharp cutoff, amplitude in units of -(2k eta/q^2):
  qR=125.664: error with edge term 0.0502, without 1.0012
  qR=1256.637: error with edge term 0.0159, without 1.0001
full partial-wave solution against cutoff phase times f_C:
  ka=40: relative deviation 0.0241 at 0.5 rad, 0.0428 at 2.0 rad
  ka=80: relative deviation 0.0167 at 0.5 rad, 0.0252 at 2.0 rad
cross section at 0.1 rad = 2504.170 bohr^2/sr = 701.239 angstrom^2/sr
all good
```
